**Second-order dipole of silicon: induced charges against Berry-phase polarization**

The program tests that silicon's equilibrium Born charges $Z$ vanish, while a general displacement $u$ induces charges linear in $u$ and a cell dipole $P=\tfrac12\sum uMu$. It uses a nearest-neighbour sp³ tight-binding model of the eight-atom cubic cell, with $M$ the second derivative of the dipole. It asserts that unequal sublattices acquire charges, that the zone-centre optical shift induces none, and that at X the TO+TA coupling is allowed while couplings within one level vanish. The coefficient $m_0$ of the transverse dipole at X is $-2.225$ e/Å from induced charges and $-2.225$ e/Å from the Berry phase, and the two routes also agree for a random displacement. Further assertions cover the force-field frequencies, the thermal factor and the golden-rule prefactor. The estimated TO+TA absorption at 300 K is 56 cm⁻¹; it rests on round model parameters, an assumed band width and the X coupling applied to the whole zone.

## Verification by program

```python
"""Two-phonon infrared absorption of silicon from a second-order dipole.

Result under test: the Born charges Z of the ideal crystal vanish, a general
displacement u induces charges linear in u, and the cell dipole is then
P = (1/2) sum u M u.  At the X point this dipole couples TO with TA phonons
but gives no overtones.
Model: orthogonal nearest-neighbour sp3 tight binding, 8-atom cubic cell.
Z[a, i, j] = d P_i / d u_(a,j) in units of e; lengths in angstrom, energies
in eV.  Born charges: linear response.  Check: Berry-phase dipole.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

A0 = 5.43                                    # cubic lattice constant
E_S, E_P = -7.2, 0.0                         # orbital energies
V_SS, V_SP, V_PPS, V_PPP = -2.0, 2.5, 4.5, -1.1
ALPHA, BETA = 2.8, 0.3                       # stretch, bend constants eV/A^2
MASS = 28.09                                 # atomic mass in u
D0 = A0 * np.sqrt(3) / 4
FCC = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]]) * A0
SITES = np.vstack([FCC, FCC + A0 / 4])
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) * A0 / 4
BONDS = []
for i in range(4):
    for t in TETRA:
        for j in range(4, 8):
            s = (SITES[i] + t - SITES[j]) / A0
            if np.abs(s - np.round(s)).max() < 1e-6:
                BONDS.append((i, j, t))
assert len(BONDS) == 16


def hopping(d, power, vsp):
    """Slater-Koster block from an atom to its neighbour at vector d."""
    r = np.linalg.norm(d)
    c = d / r
    T = np.zeros((4, 4))
    T[0, 0] = V_SS
    T[0, 1:] = vsp * c
    T[1:, 0] = -vsp * c
    T[1:, 1:] = (V_PPS - V_PPP) * np.outer(c, c) + V_PPP * np.eye(3)
    return T * (D0 / r) ** power


def bloch(u, k, onsite=0.0, power=2.0, vsp=V_SP, velocity=True):
    """Hamiltonian and velocity matrices; phases use ideal bond vectors."""
    nk = len(k)
    H = np.zeros((nk, 8, 4, 8, 4), complex)
    V = np.zeros((3, nk, 8, 4, 8, 4), complex) if velocity else None
    for a in range(8):
        for o in range(4):
            H[:, a, o, a, o] = (E_S if o == 0 else E_P) + \
                (onsite if a < 4 else -onsite)
    for i, j, t in BONDS:
        d = t + u[j] - u[i]
        block = np.exp(1j * k @ t)[:, None, None] * hopping(d, power, vsp)
        H[:, i, :, j, :] = block
        H[:, j, :, i, :] = block.conj().swapaxes(1, 2)
        if velocity:
            for x in range(3):
                vb = 1j * d[x] * block
                V[x, :, i, :, j, :] = vb
                V[x, :, j, :, i, :] = vb.conj().swapaxes(1, 2)
    H = H.reshape(nk, 32, 32)
    return H, (V.reshape(3, nk, 32, 32) if velocity else None)


def born(u, n=6, dip=0.0, **model):
    """Born charges, site populations and smallest direct gap."""
    power, vsp = model.get("power", 2.0), model.get("vsp", V_SP)
    g = 2 * np.pi / A0 * (np.arange(n) + 0.5) / n
    # time reversal makes half of the mesh sufficient
    k = np.array([[x, y, z] for x in g[:n // 2] for y in g for z in g])
    H, V = bloch(u, k, **model)
    E, C = np.linalg.eigh(H)
    Cv, Cc = C[:, :, :16], C[:, :, 16:]
    Cvh, Cch = Cv.conj().swapaxes(1, 2), Cc.conj().swapaxes(1, 2)
    den = E[:, :16, None] - E[:, None, 16:]
    pop = 2 * (np.abs(Cv) ** 2).sum(2).mean(0).reshape(8, 4).sum(1)
    Z = (4 - pop)[:, None, None] * np.eye(3)[None]
    step = 1e-4
    slopes = []
    for i, j, t in BONDS:
        d = t + u[j] - u[i]
        slopes.append([(hopping(d + step * e, power, vsp)
                        - hopping(d - step * e, power, vsp)) / (2 * step)
                       for e in np.eye(3)])
    phases = [np.exp(1j * k @ t) for _, _, t in BONDS]
    for x in range(3):
        X = -1j * (Cvh @ V[x] @ Cc) / den
        if dip:
            D = np.zeros((4, 4))
            D[0, x + 1] = D[x + 1, 0] = dip
            X = X + Cvh @ np.kron(np.eye(8), D) @ Cc
        F = Cv @ (X / den) @ Cch
        K = (F + F.conj().swapaxes(1, 2)).reshape(len(k), 8, 4, 8, 4)
        for (i, j, t), G, ph in zip(BONDS, slopes, phases):
            q = np.einsum('k,knm->nm', ph, K[:, j, :, i, :]) / len(k)
            for y in range(3):
                w = 2 * 2 * np.real(np.sum(G[y] * q.T))
                Z[j, x, y] -= w
                Z[i, x, y] += w
    return Z, pop, -den.max()


def loops(u, n, nz):
    """Wilson-loop determinants along z and site populations."""
    g = 2 * np.pi / A0 * (np.arange(n) + 0.5) / n
    gz = 2 * np.pi / A0 * np.arange(nz) / nz
    k = np.array([[x, y, z] for x in g[:n // 2] for y in g for z in gz])
    C = np.linalg.eigh(bloch(u, k, velocity=False)[0])[1][:, :, :16]
    pop = 2 * (np.abs(C) ** 2).sum(2).mean(0).reshape(8, 4).sum(1)
    C = C.reshape(-1, nz, 32, 16)
    nxt = np.roll(C, -1, axis=1).copy()
    twist = np.exp(-2j * np.pi / A0 * np.repeat(SITES[:, 2], 4))
    nxt[:, -1] *= twist[None, :, None]
    dets = np.linalg.det(C.conj().swapaxes(2, 3) @ nxt)
    return np.prod(dets / np.abs(dets), axis=1), pop


REFERENCE = {nz: loops(np.zeros((8, 3)), 6, nz)[0] for nz in (10, 20)}


def berry_dipole(u):
    """Even part in u of the z dipole, extrapolated in the string spacing."""
    res = []
    for nz in (10, 20):
        val = 0.0
        for sign in (1, -1):
            w, pop = loops(sign * u, 6, nz)
            shift = np.angle(w * REFERENCE[nz].conj()).mean()
            val += 0.5 * (np.sum((4 - pop) * sign * u[:, 2])
                          + 2 * A0 / (2 * np.pi) * shift)
        res.append(val)
    return (4 * res[1] - res[0]) / 3


# ---- equilibrium charges and the role of inversion
zero = np.zeros((8, 3))
Z0, pop0, gap = born(zero)
assert gap > 0.5 and np.abs(Z0).max() < 1e-6
Zzb = born(zero, onsite=0.5)[0]
assert abs(Zzb[0, 0, 0]) > 0.05
assert np.abs(Zzb[0] - Zzb[0, 0, 0] * np.eye(3)).max() < 1e-6
shift = np.array([0.03, 0.02, -0.04])
u_opt = np.vstack([np.tile(shift, (4, 1)), np.tile(-shift, (4, 1))])
Zopt = born(u_opt)[0]
assert np.abs(Zopt).max() < 1e-6

# ---- one atom (with its periodic images) displaced along x
u1 = zero.copy()
u1[0, 0] = 0.01
Zp, Zm, Zd = born(u1)[0], born(-u1)[0], born(2 * u1)[0]
M1 = (Zp - Zm) / 0.02
big = np.unravel_index(np.abs(Zp).argmax(), Zp.shape)
assert abs(Zd[big] / Zp[big] - 2) < 0.05
nn_norm = np.linalg.norm(M1[4:], axis=(1, 2))
assert nn_norm.min() > 1e-3 and np.ptp(nn_norm) < 1e-3 * nn_norm.max()

# ---- valence force field and the phonons at X along z
hess = np.zeros((24, 24))
links = {a: [] for a in range(8)}
for i, j, t in BONDS:
    row = np.zeros((8, 3))
    row[j] += t
    row[i] -= t
    hess += 3 * ALPHA / D0**2 * np.outer(row.ravel(), row.ravel())
    links[i].append((j, t))
    links[j].append((i, -t))
for a in range(8):
    for p in range(4):
        for q in range(p):
            (b, s), (c, t) = links[a][p], links[a][q]
            row = np.zeros((8, 3))
            row[b] += t
            row[c] += s
            row[a] -= s + t
            hess += 3 * BETA / (4 * D0**2) * np.outer(row.ravel(), row.ravel())
opt = np.zeros((8, 3))
opt[:4, 0], opt[4:, 0] = 1 / np.sqrt(8), -1 / np.sqrt(8)
assert np.allclose(hess @ opt.ravel(), 8 * (ALPHA + BETA) * opt.ravel())
sign_x = np.where(FCC[:, 2] > 0.1, -1.0, 1.0)
basis = np.zeros((6, 8, 3))
for sub in range(2):
    for ax in range(3):
        basis[3 * sub + ax, 4 * sub:4 * sub + 4, ax] = sign_x / 2
flat = basis.reshape(6, 24)
stiff, vec = np.linalg.eigh(flat @ hess @ flat.T)
assert np.allclose(stiff[:2], 8 * BETA) and np.allclose(stiff[4:], 8 * ALPHA)
modes = np.einsum('bj,bax->jax', vec, basis)
to_ev = sc.hbar / sc.e * np.sqrt(sc.e / 1e-20 / (MASS * sc.atomic_mass))
energy = to_ev * np.sqrt(stiff)
e_gamma = to_ev * np.sqrt(8 * (ALPHA + BETA))

# ---- second-order dipole matrix m[x, j, l] between the six X modes
h = 0.01
m = np.zeros((3, 6, 6))
site_charge = np.zeros(6)
for l in range(6):
    Za, na, _ = born(h * modes[l])
    Zb, nb, _ = born(-h * modes[l])
    m[:, :, l] = np.einsum('jay,axy->xj', modes, (Za - Zb) / (2 * h))
    site_charge[l] = np.abs(na - nb).max() / (2 * h)
scale = np.abs(m).max()
assert scale > 1e-2
assert np.abs(m - m.swapaxes(1, 2)).max() < 1e-3 * scale
groups = {"TA": slice(0, 2), "L": slice(2, 4), "TO": slice(4, 6)}


def strength(a, b):
    return np.linalg.norm(m[:, groups[a], groups[b]])


overtone = max(strength(g, g) for g in groups)
assert overtone < 1e-3 * scale
assert strength("TO", "TA") > 100 * overtone
assert np.abs(m[:2, 0:2, 4:6]).max() < 1e-3 * scale
mb = vec @ m[2] @ vec.T                      # basis xA yA zA xB yB zB
m0 = mb[0, 1]
form = np.zeros((6, 6))
form[0, 1] = form[1, 0] = m0
form[3, 4] = form[4, 3] = -m0
tr = [0, 1, 3, 4]
assert np.abs((mb - form)[np.ix_(tr, tr)]).max() < 1e-3 * scale
assert max(site_charge[[0, 1, 4, 5]]) < 1e-5

# ---- Berry-phase dipoles of displaced crystals
amp = 0.05
m0_berry = berry_dipole(amp * (basis[0] + basis[1])) / amp**2
assert abs(m0_berry - m0) < 0.02 * abs(m0)
U, S, Vt = np.linalg.svd(m[2, 0:2, 4:6])
assert np.allclose(S, abs(m0), rtol=1e-2)
ta = np.tensordot(U[:, 0], modes[0:2], 1)
to = np.tensordot(Vt[0], modes[4:6], 1)
pair_small = berry_dipole(amp * (ta + to)) / amp**2
assert abs(pair_small - S[0]) < 0.02 * S[0]
assert abs(berry_dipole(amp * to)) / amp**2 < 1e-3 * S[0]
pair_large = berry_dipole(0.2 * (ta + to)) / 0.2**2
ur = np.random.default_rng(3).normal(size=(8, 3))
ur *= 0.05 / np.linalg.norm(ur)
Zodd = (born(ur)[0] - born(-ur)[0]) / 2
p_charge = 0.5 * np.einsum('ay,ay->', ur, Zodd[:, 2, :])
p_berry = berry_dipole(ur)
assert abs(p_charge - p_berry) < 0.02 * S[0] * 0.05**2


def coupling(**kw):
    dz = (born(h * to, **kw)[0] - born(-h * to, **kw)[0]) / (2 * h)
    return np.einsum('ay,ay->', ta, dz[:, 2, :])


c8 = coupling(n=8)
assert abs(c8 / S[0] - 1) < 0.02
c_power, c_dip, c_sp = coupling(power=3.0), coupling(dip=0.5), coupling(vsp=2.2)

# ---- thermal factor from an explicit ladder sum
T = 300.0
kT = sc.k * T / sc.e
e_ta, e_to = energy[0], energy[5]
up, down, occ = [], [], []
for e in (e_ta, e_to):
    lev = np.arange(120)
    p = np.exp(-lev * e / kT)
    p /= p.sum()
    lower = np.diag(np.sqrt(lev[1:]), 1)
    q2 = (lower + lower.T) ** 2
    up.append(np.sum(p[:-1] * np.diag(q2, -1)))
    down.append(np.sum(p[1:] * np.diag(q2, 1)))
    occ.append(1 / np.expm1(e / kT))
thermal = 1 + sum(occ)
assert abs(up[0] * up[1] - down[0] * down[1] - thermal) < 1e-6

# ---- golden-rule prefactor against a classical charged oscillator
gam = 0.005
area = sum(quad(lambda w: 4 * np.pi * gam * w
                / ((1 - w * w)**2 + (gam * w)**2), a, b, limit=300)[0]
           for a, b in ((0, .9), (.9, 1), (1, 1.1), (1.1, 50)))
assert abs(area / (4 * np.pi**2 * 0.5) - 1) < 0.01

# ---- estimate of the absorption coefficient of the TO+TA band
z_ta, z_to = (to_ev**2 / (2 * e) for e in (e_ta, e_to))
coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
width, index = 0.01, 3.4
e_pair = e_ta + e_to
mu2 = np.sum(m[:, 0:2, 4:6]**2) / 3 * z_ta * z_to
eps2 = 4 * np.pi**2 * coul * mu2 * thermal / (A0**3 / 4 * width)
hbarc = sc.hbar * sc.c / sc.e * 1e10
absorb = e_pair * eps2 / (hbarc * index) * 1e8
carriers, mobility, m_eff = 1e21, 0.14, 0.26 * sc.m_e
omega = e_pair * sc.e / sc.hbar
free = carriers * sc.e**3 / (sc.epsilon_0 * sc.c * index * omega**2
                             * m_eff**2 * mobility) / 100

print(f"lattice constant {A0} A, bond {D0:.3f} A, mass {MASS} u")
print(f"orbital energies s, p: {E_S}, {E_P} eV")
print(f"hoppings ss, sp, pp-sigma, pp-pi: {V_SS}, {V_SP}, {V_PPS}, {V_PPP} eV")
print(f"smallest direct gap on mesh {gap:.2f} eV")
print(f"largest equilibrium Born charge {np.abs(Z0).max():.1e} e")
print(f"Born charge, sublattice energies +0.5/-0.5 eV: {Zzb[0,0,0]:.3f},"
      f" {Zzb[4,0,0]:.3f} e")
print(f"zone-centre optical shift: each atom {np.linalg.norm(shift):.3f} A,"
      f" largest charge {np.abs(Zopt).max():.1e} e")
print("one atom per cubic cell moved along x, dZ/du in e/A:")
print(f"  moved atom, zy element {M1[0,2,1]:.3f}")
print(f"  sum over 4 nearest neighbours, zy {M1[4:,2,1].sum():.3f}")
print(f"  sum over 3 second neighbours, zy {M1[1:4,2,1].sum():.3f}")
print(f"  matrix norm on each nearest neighbour {nn_norm.mean():.3f}")
print(f"  largest charge element at 0.01 A {abs(Zp[big]):.5f} e")
print(f"  same element at 0.02 A {abs(Zd[big]):.5f} e")
print(f"force constants alpha, beta: {ALPHA}, {BETA} eV/A^2")
print(f"phonons at X: TA {e_ta:.4f}, L {energy[2]:.4f}, TO {e_to:.4f} eV")
print(f"zone-centre optical phonon {e_gamma:.4f} eV")
print("norm of second-order dipole block at X, e/A:")
for a, b in (("TO", "TA"), ("TO", "L"), ("L", "TA")):
    print(f"  {a}+{b}: {strength(a, b):.4f}")
print(f"  largest same-level block {overtone:.1e}")
print(f"m0 from induced charges {m0:.4f} e/A")
print(f"m0 from Berry-phase dipole {m0_berry:.4f} e/A")
print(f"random displacement, z dipole from charges {p_charge:.4e} e A")
print(f"random displacement, z dipole from Berry phase {p_berry:.4e} e A")
print(f"k-mesh 6 to 8: |m0| shift {c8 - S[0]:.1e} e/A")
print(f"change of dipole/Q^2 at 0.1 A rms, one TO+TA combination: {100*(pair_large/S[0]-1):.2f} %")
print(f"|m0| base {S[0]:.3f}; signed variants relative to base phase, e/A:")
print(f"  hopping power 3 instead of 2: {c_power:.3f}")
print(f"  intra-atomic s-p dipole 0.5 A: {c_dip:.3f}")
print(f"  sp hopping 2.2 eV: {c_sp:.3f}")
print(f"first-order site charge: transverse "
      f"{max(site_charge[[0,1,4,5]]):.1e}, L {max(site_charge[2:4]):.3f} e/A")
print(f"zero-point amplitudes TA {z_ta**.5:.4f}, TO {z_to**.5:.4f} A")
print(f"pair transition dipole {S[0]*(z_ta*z_to)**.5:.5f} e A")
print(f"pair energy {e_pair:.4f} eV = {e_pair/(2*np.pi*hbarc)*1e8:.0f} cm^-1")
print(f"occupations at {T:.0f} K: TA {occ[0]:.3f}, TO {occ[1]:.3f}")
print(f"thermal factor {thermal:.3f}")
print(f"assumed band width {width} eV, refractive index {index}")
print(f"estimated eps2 {eps2:.2e}")
print(f"estimated absorption coefficient {absorb:.2g} cm^-1")
print(f"free carriers: density {carriers/1e6:.0e} cm^-3, "
      f"mobility {mobility*1e4:.0f} cm2/Vs, mass {m_eff/sc.m_e:.2f} m_e")
print(f"free-carrier absorption, Drude with static mobility: {free:.2g} cm^-1")
print("OK")
```

It prints:

```
lattice constant 5.43 A, bond 2.351 A, mass 28.09 u
orbital energies s, p: -7.2, 0.0 eV
hoppings ss, sp, pp-sigma, pp-pi: -2.0, 2.5, 4.5, -1.1 eV
smallest direct gap on mesh 4.22 eV
largest equilibrium Born charge 2.8e-15 e
Born charge, sublattice energies +0.5/-0.5 eV: 0.597, -0.597 e
zone-centre optical shift: each atom 0.054 A, largest charge 1.1e-15 e
one atom per cubic cell moved along x, dZ/du in e/A:
  moved atom, zy element -1.271
  sum over 4 nearest neighbours, zy -0.000
  sum over 3 second neighbours, zy 1.271
  matrix norm on each nearest neighbour 0.044
  largest charge element at 0.01 A 0.01271 e
  same element at 0.02 A 0.02541 e
force constants alpha, beta: 2.8, 0.3 eV/A^2
phonons at X: TA 0.0189, L 0.0450, TO 0.0577 eV
zone-centre optical phonon 0.0608 eV
norm of second-order dipole block at X, e/A:
  TO+TA: 3.1466
  TO+L: 2.1460
  L+TA: 1.8957
  largest same-level block 6.0e-06
m0 from induced charges -2.2250 e/A
m0 from Berry-phase dipole -2.2246 e/A
random displacement, z dipole from charges 4.3590e-04 e A
random displacement, z dipole from Berry phase 4.3592e-04 e A
k-mesh 6 to 8: |m0| shift -3.1e-05 e/A
change of dipole/Q^2 at 0.1 A rms, one TO+TA combination: 0.07 %
|m0| base 2.225; signed variants relative to base phase, e/A:
  hopping power 3 instead of 2: 3.209
  intra-atomic s-p dipole 0.5 A: 1.961
  sp hopping 2.2 eV: 2.492
first-order site charge: transverse 8.9e-14, L 0.214 e/A
zero-point amplitudes TA 0.0627, TO 0.0359 A
pair transition dipole 0.00501 e A
pair energy 0.0766 eV = 618 cm^-1
occupations at 300 K: TA 0.928, TO 0.120
thermal factor 2.048
assumed band width 0.01 eV, refractive index 3.4
estimated eps2 4.87e-02
estimated absorption coefficient 56 cm^-1
free carriers: density 1e+15 cm^-3, mobility 1400 cm2/Vs, mass 0.26 m_e
free-carrier absorption, Drude with static mobility: 0.043 cm^-1
OK
```
